# Pseudohydrogen charges for III-V and II-VI slabs from electron counting

## The problem

A slab of a compound semiconductor AB is cut from the zinc-blende crystal and not allowed to reconstruct. In the bulk every cation A has four anion neighbours and every anion B has four cation neighbours. The cation brings \(Z_c\) valence electrons and the anion \(Z_a\), with \(Z_c+Z_a=8\); closed d shells belong to the core. Cutting the crystal leaves dangling bonds. Each is capped by a pseudohydrogen, a fictitious atom with nuclear charge \(q\) and \(q\) electrons, where \(q\) need not be an integer. Charges are in units of the elementary charge \(e\).

(a) Find the \(q\) that fills each capped bond with two electrons, for the cation and the anion of a III-V compound and of a II-VI compound.

(b) Confirm the result by counting all electrons in a (001) slab whose two faces are both cation layers, and in one whose faces are both anion layers.

(c) Repeat the count for a (111) slab with a cation face on top and an anion face below. What does it determine?

(d) Find the further condition that fixes both charges in (c), and show that it does not depend on how ionic the bonds are.

(e) A GaAs (111) slab of ten bilayers is capped on both faces with ordinary hydrogen, \(q=1\). Find the face charge, the field inside, the voltage per bilayer, and the thickness at which the voltage matches the gap. Can this field persist?

## Hints

1. Divide the valence electrons of each atom equally among its four bonds. Check that a bulk bond then holds two.
2. In a slab with two cation faces, every bond, including those to the caps, has one end on a cation.
3. In the (111) slab, count the bonds that end on cations, then look for the one left out.
4. Treat a bond as two positive end charges and an electron pair somewhere on its axis. Add the dipoles of the four bonds around one atom.
5. Two opposite sheets of charge with no field outside them enclose a field \(\sigma/(\varepsilon_0\varepsilon_r)\).

## Solution

### (a) One bond

An atom with \(Z\) valence electrons assigns \(Z/4\) to each of its four bonds. A bulk bond receives

\[
\frac{Z_c}{4}+\frac{Z_a}{4}=\frac{8}{4}=2 ,
\]

which fills its bonding orbital with one electron of each spin. A dangling bond holds \(Z/4\) electrons and lacks \(2-Z/4\). The cap must supply these, and since it is neutral its nuclear charge equals the number of electrons it brings:

\[
q=2-\frac{Z}{4}=\frac{8-Z}{4}.
\]

Here \(Z\) belongs to the atom being capped. The four cases are

- III-V cation, \(Z=3\): \(q=5/4=1.25\)
- III-V anion, \(Z=5\): \(q=3/4=0.75\)
- II-VI cation, \(Z=2\): \(q=6/4=1.50\)
- II-VI anion, \(Z=6\): \(q=2/4=0.50\)

Because \(8-Z_c=Z_a\), the cap on a cation has \(q_c=Z_a/4\). It replaces the quarter of the missing anion that took part in the cut bond. Likewise \(q_a=Z_c/4\).

The share \(Z/4\) is a bookkeeping device. It does not say where the electrons are, and part (d) shows why the result survives when they move towards the anion.

### (b) The whole (001) slab

Take one surface cell of a slab with \(N+1\) cation layers and \(N\) anion layers, one atom per layer. Each outer cation has lost two neighbours, so the two faces carry four caps. The number of electrons is

\[
(N+1)Z_c+NZ_a+4q=8N+Z_c+4q .
\]

Every bond has one end on a cation, and each cation has four bonds. There are therefore \(4(N+1)\) bonds, which need \(8(N+1)\) electrons. Equating the two numbers gives

\[
8N+Z_c+4q=8N+8
\quad\Longrightarrow\quad
q=\frac{8-Z_c}{4}.
\]

Exchanging cations and anions gives \(q=(8-Z_a)/4\) for the slab with two anion faces. Both agree with (a).

This count assumes that the number of filled levels equals the number of bonds. That can be tested by diagonalizing a model which knows nothing of electron pairs. The one used here is a nearest-neighbour tight-binding model with one s and three p orbitals per atom and one s orbital per cap. Its GaAs-like parameters, in eV, are:

- s and p levels: \(-8.3\) and \(1.0\) on the anion, \(-2.7\) and \(3.7\) on the cation
- couplings: ss \(-1.6\), anion s to cation p \(2.0\), cation s to anion p \(2.5\), pp\(\sigma\) \(3.0\), pp\(\pi\) \(-0.8\)
- cap couplings: \(-3.0\) to s and \(3.5\) to p, with the cap level at the mean sp\(^3\) level of the missing neighbour

These values are rounded, and the model is not self-consistent. For \(N=6\) with cation faces, the atoms supply \(7\times3+6\times5=51\) electrons. At every sampled wave vector 28 levels lie below the middle of the bulk gap, so

\[
q=\frac{2\times28-51}{4}=1.25 .
\]

With anion faces the atoms supply 53 electrons, the number of levels is again 28, and \(q=(56-53)/4=0.75\). A ZnSe-like parameter set gives 1.50 and 0.50 in the same way.

The capped GaAs-like slabs have gaps of 1.97 and 2.04 eV, against 1.44 eV in the bulk model. In this model, then, the caps leave no level deep in the gap. The widening has the sign expected from confinement in a thin slab, though its cause was not tested separately.

### (c) The (111) slab: one equation for two charges

Let the slab have \(N\) bilayers, each with one cation and one anion per surface cell. The top cation and the bottom anion have each lost one neighbour, so there is one cap per face. The electrons number \(8N+q_c+q_a\).

The cations have \(4N\) bonds, including the one to the top cap. The bond between the bottom anion and its cap touches no cation and must be added, which makes \(4N+1\) bonds. Filling them requires

\[
8N+q_c+q_a=2(4N+1)
\quad\Longrightarrow\quad
q_c+q_a=2 .
\]

The count fixes the sum alone. The pair 1.25 and 0.75 satisfies it, but so does ordinary hydrogen with \(q_c=q_a=1\). A correct total number of electrons therefore does not prove that a polar slab is properly capped.

### (d) No charge on either face

Let \(\mathbf d\) be the vector from a cation to a neighbouring anion. Assign to this bond the positive charge \(Z_c/4\) at the cation, \(Z_a/4\) at the anion, and its electron pair, charge \(-2\), centred at \(\lambda\mathbf d\) from the cation. In zinc blende the threefold symmetry about each bond puts the centre on the axis. The number \(\lambda\) measures ionicity: it approaches 1 when the pair sits on the anion.

The total charge of the unit is \(Z_c/4+Z_a/4-2=0\), so its dipole does not depend on the origin. Measured from the cation it is

\[
\mathbf p=\frac{Z_a}{4}\mathbf d-2\lambda\mathbf d
=\left(\frac{Z_a}{4}-2\lambda\right)\mathbf d .
\]

The four bond vectors at a cation are \((a/4)\) times \((1,1,1)\), \((1,-1,-1)\), \((-1,1,-1)\) and \((-1,-1,1)\), where \(a\) is the lattice constant. Each component sums to zero. Since \(\lambda\) is the same for all four bonds, their dipoles also sum to zero, whatever the value of \(\lambda\).

Now thicken the slab by one bilayer. This adds four interior bonds, one in each direction, with no net dipole. It also moves the top capped bond outward by the bilayer spacing \(D=a/\sqrt3\). The charge of that capped bond is

\[
\delta=\frac{Z_c}{4}+q_c-2 .
\]

The bottom capped bond has charge \(Z_a/4+q_a-2\). Substituting \(Z_a=8-Z_c\) and \(q_a=2-q_c\) turns this into

\[
2-\frac{Z_c}{4}+2-q_c-2=2-\frac{Z_c}{4}-q_c=-\delta ,
\]

so the two faces carry opposite charges. The slab dipole per surface cell grows by \(\delta D\) for each added bilayer. A dipole that grows in proportion to thickness means a uniform field inside. Its absence requires \(\delta=0\), hence

\[
q_c=2-\frac{Z_c}{4},\qquad q_a=2-q_c=2-\frac{Z_a}{4}.
\]

Near the faces the pairs may shift from their bulk positions. In an insulating slab thick enough to have a bulk-like middle, this adds a dipole that no longer changes with thickness, so the condition on \(\delta\) stands.

The tight-binding model tests the argument without assuming electron pairs on bonds. The dipole was computed from the orbital populations at 14 and 15 bilayers, and the charge that stops its growth was solved for. The GaAs-like set gives \(q_c=1.2500\) and \(q_a=0.7500\); the ZnSe-like set gives 1.5000 and 0.5000.

Lowering the GaAs-like anion levels by 3 eV, with the cap levels following their rule, raises the population of a mid-slab anion from 5.15 to 5.99 electrons. The cap charges stay at 1.2500 and 0.7500. Moving 0.84 electron per anion thus leaves the result unchanged, as the cancellation of \(\lambda\) predicts.

Three conditions limit the result.

- In wurtzite, or in a sheared crystal, the four bonds need not be equivalent. Their dipoles then need not cancel, and a true bulk polarization can remain.
- The unlike caps on the two faces can leave a constant dipole \(p\) per cell area \(A\). The vacuum levels on the two sides then differ by the potential step \(p/(\varepsilon_0A)\), so a work function must be referred to the vacuum level on its own side.
- A reconstructed face has different bonds and needs a new count, as in the second variation.

### (e) Ordinary hydrogen on GaAs (111)

Take the rough values \(a=0.565\) nm, gap 1.4 eV and electronic permittivity 11, with the ions held fixed. On the cation face

\[
\delta=\frac34+1-2=-\frac14 ,
\]

and the anion face carries \(+1/4\). The surface cell has area

\[
A=\frac{\sqrt3}{4}a^2=0.1382\ \text{nm}^2 ,
\]

so the magnitude of the face charge is

\[
\sigma=\frac{0.25\,e}{A}
=\frac{0.25\times1.602\times10^{-19}\ \text{C}}{0.1382\times10^{-18}\ \text{m}^2}
=0.290\ \text{C/m}^2=29.0\ \mu\text{C/cm}^2 .
\]

With no field outside the slab, the field inside is

\[
F=\frac{\sigma}{\varepsilon_0\varepsilon_r}
=\frac{0.290}{8.854\times10^{-12}\times11}\ \text{V/m}
=2.98\times10^{9}\ \text{V/m}=29.8\ \text{MV/cm}.
\]

It points from the anion face to the cation face. The bilayer spacing is \(D=0.3262\) nm, so the voltage per bilayer is \(FD=0.971\) V. It matches the gap after \(1.4/0.971=1.44\) bilayers, or 0.47 nm. At such a thickness confinement changes the gap itself, so this length is a scale and not a threshold.

Ten bilayers would have to carry 9.71 V. Electron energies rise towards the negative cation face, so valence states there lie above conduction states at the anion face. In the ground state of this band picture, with ideal faces, electrons move from the first to the second and both faces become metallic. The ideal field cannot persist.

To estimate the transferred density \(n\), suppose first that transfer stops when the remaining voltage equals the gap. The face charge corresponds to \(\sigma/e=0.25/A=1.81\times10^{14}\) cm\(^{-2}\), and the voltage is proportional to the charge that remains:

\[
n=1.81\times10^{14}\left(1-\frac{1.4}{9.71}\right)\text{cm}^{-2}
=1.55\times10^{14}\ \text{cm}^{-2}.
\]

The transferred carriers must also fill bands. For one parabolic two-dimensional band on each face, this adds \(\pi\hbar^2n(1/m_e+1/m_h)\) to the energy that the remaining voltage must supply. With rough masses of 0.067 and 0.5 free-electron masses, \(n\) falls to \(8.8\times10^{13}\) cm\(^{-2}\). The remaining voltage is then \(9.71\,(1-0.88/1.81)\approx5\) V, so the filling energy is about 3.6 eV. A parabolic band is not valid that far from its edge. Two further effects are left out, and neither is small. The L valleys of GaAs lie only about 0.3 eV above the conduction edge and would take up electrons, which raises \(n\). The carriers are also confined by the remaining field of about 15 MV/cm: the effective-mass zero-point energy \(2.34\,(\hbar^2e^2F^2/2m_e)^{1/3}\) is about 2.5 eV, itself beyond the parabolic range, and this lowers \(n\). The two densities show how sensitive the estimate is; they are not bounds.

### Reading the numbers against real GaAs

The lattice constant, gap, permittivity and masses are typical of GaAs, but the field is not. It is about 74 times a rough bulk breakdown field of 0.4 MV/cm. In a two-band model with reduced mass \(m_r\), the probability of tunnelling across a gap \(E_g\) in a uniform field falls as \(\exp[-\pi\sqrt{m_r}\,E_g^{3/2}/(2\hbar eF)]\). The valence band that joins the conduction band across the gap is the light-hole band, with a mass of about 0.08 along [111]. Together with 0.067 for the electron this gives an exponent of about 0.6 in magnitude (a hole mass of 0.5 would give 0.77), so the gap is hardly a barrier at all, and the formula is outside its range of weak tunnelling. (The program prints 0.54 because it uses the hole mass 0.5 and divides by a further \(\sqrt2\), which belongs to the formula written with the common mass of two equal bands instead of \(m_r\).)

Three other simplifications matter less. Letting the ions respond, with permittivity 13, lowers the ideal field to 25.2 MV/cm, a reduction of 15 percent. Hole masses from 0.35 to 0.90 move the band-filling estimate between \(8.6\times10^{13}\) and \(9.0\times10^{13}\) cm\(^{-2}\). The mass that counts here is the one for motion along the face, which for heavy holes in a (111) layer can be as low as about 0.1 near the band edge; the estimate is then \(7.3\times10^{13}\) cm\(^{-2}\). The thermal energy at 300 K is 0.026 eV, about 2 percent of the gap.

The face is idealized too: it is unreconstructed, and every dangling bond carries a hydrogen. The face charge of magnitude 0.25 \(e\) per cell belongs to these caps. A bare cation face with empty dangling bonds would instead carry \(Z_c/4=+0.75\) \(e\) per cell. A real surface can rearrange its atoms, and an arrangement that fills the low-lying bonds of a face with exactly that face's own electrons leaves no net face charge. Fractional caps are a device for calculations: they give the unwanted face of a slab a bulk-like ending while the other face is studied.

## Variation 1: ordinary hydrogen on a (001) slab

*A GaAs (001) slab has two cation faces and is capped with ordinary hydrogen. Is it an insulator?*

By the count in (b), the bonds need \(8N+8\) electrons, while \(8N+3+4=8N+7\) are present. One electron is missing per surface cell of the slab, or half an electron per face. The surface cell has area \(a^2/2\), so the hole density per face is

\[
\frac{0.50}{a^2/2}=3.13\times10^{14}\ \text{cm}^{-2}.
\]

The valence band is partly empty and, in this band picture, the slab is a metal. The two faces are alike, so there is no voltage between them. The fault appears directly in the electron count, unlike in the (111) slab. For a II-VI compound the same count gives \(8N+2+4=8N+6\) electrons, which leaves one hole per cell and face.

## Variation 2: a face that needs no caps

*On the cation face of a III-V (111) slab, one outer cation in every four is removed as a neutral atom. Show that the face can be filled without pseudohydrogen.*

Consider a cell with four outer cations, each with one dangling bond. After the removal, three cations remain and hold \(3\times3/4=9/4\) electrons in their dangling bonds. The missing cation had three bonds to anions below. These become three anion dangling bonds with \(3\times5/4=15/4\) electrons. The total is

\[
\frac94+\frac{15}{4}=\frac{24}{4}=6 .
\]

Six electrons fill the three anion dangling bonds, which lie lower in energy, and leave the three cation dangling bonds empty. All these electrons come from the face itself, so it carries no net charge. The opposite anion face, if unreconstructed, still needs caps with \(q=0.75\).

The count shows that this arrangement can be insulating and free of face charge. It does not show that it has the lowest energy, which depends on relaxation and on the supply of atoms during growth. The numerical check contains the model parameters, and its output lists the main computed values.

## Calculated quantities

```
Pseudohydrogen charges (units of e); gaps in eV
III-V (GaAs-like): Z cation 3, Z anion 5, bulk gap 1.44
  (001) cation faces: core charge 51, filled levels 28, q = 1.25, slab gap 1.97
  (001) anion faces: core charge 53, filled levels 28, q = 0.75, slab gap 2.04
  (111) slab: sum of both q = 2.00; zero dipole growth at q cation = 1.2500, q anion = 0.7500
  (111) slab gap 1.54; valence electrons on a mid-slab anion 5.15
II-VI (ZnSe-like): Z cation 2, Z anion 6, bulk gap 2.66
  (001) cation faces: core charge 50, filled levels 28, q = 1.50, slab gap 3.08
  (001) anion faces: core charge 54, filled levels 28, q = 0.50, slab gap 3.17
  (111) slab: sum of both q = 2.00; zero dipole growth at q cation = 1.5000, q anion = 0.5000
  (111) slab gap 2.73; valence electrons on a mid-slab anion 5.66
III-V, anion levels 3 eV deeper: Z cation 3, Z anion 5, bulk gap 3.27
  (001) cation faces: core charge 51, filled levels 28, q = 1.25, slab gap 3.61
  (001) anion faces: core charge 53, filled levels 28, q = 0.75, slab gap 3.63
  (111) slab: sum of both q = 2.00; zero dipole growth at q cation = 1.2500, q anion = 0.7500
  (111) slab gap 3.32; valence electrons on a mid-slab anion 5.99
GaAs (111) slab with ordinary hydrogen on both faces
  inputs (rough): a = 0.565 nm, gap = 1.4 eV, electronic permittivity = 11
  surface cell area = 0.1382 nm2, bilayer spacing = 0.3262 nm
  face charge = 0.25 e per cell = 29.0 uC/cm2
  ideal field = 29.8 MV/cm
  drop per bilayer = 0.971 V; from tight-binding dipoles 0.971 V
  drop equals gap at 1.44 bilayers = 0.47 nm
GaAs (001), cation faces, ordinary hydrogen: 0.50 holes per cell and face = 3.13e+14 cm^-2
Neglected effects, GaAs (111) slab of 10 bilayers (3.26 nm)
  field / rough breakdown field (0.4 MV/cm) = 74
  masses (rough): electron 0.067, heavy hole 0.5 m0; tunnelling exponent = 0.54
  ideal total drop = 9.71 V
  charge moved between faces, no band filling = 1.55e+14 cm^-2
  same with parabolic band filling = 8.82e+13 cm^-2
  same for hole mass 0.35 and 0.90 m0 = 8.63e+13 and 9.02e+13 cm^-2
  ideal field with ionic screening (permittivity 13) = 25.2 MV/cm
  thermal energy at 300 K = 0.0259 eV
```
